# Surface strain above a buried dilational wire

## Problem

A buried inclusion whose lattice is larger than that of its surroundings stretches the surface above it. In stacked layers of quantum dots or wires, this strain influences where the next layer prefers to grow. Here the usual point dot is replaced by a long wire.

The body fills $z>0$, with $z$ pointing inward, and its flat surface $z=0$ carries no force. It is linear, elastic and isotropic, with Lamé constants $\lambda,\mu$ and Poisson ratio $\nu$. The wire runs along $y$ at $x=0$ and depth $d$, has cross-section area $A$, and has the same elastic constants as the body. If it were cut free it would expand by the strain $\varepsilon_0$ in all three directions. Strains are measured from the unstrained surrounding lattice, and positive strain means stretching. The equations hold in atomic units or any other consistent units.

1. Find the displacement around the wire in an unbounded body.
2. Add the free surface.
3. Find the surface strain. How does its value overhead depend on depth, and where does it change sign?
4. Compare with a point dot of volume $V$, and explain the difference by building the wire from dots.
5. Evaluate the strain for $\varepsilon_0=0.07$, $\nu=0.30$, $A=24$ nm² and $d=20$ nm, and estimate the energy bias it gives to a thin layer with the same misfit.

## Hints

**Hint 1.** Take a round wire first. Inside it the radial displacement is proportional to $r$; outside, to $1/r$. Displacement and radial stress must be continuous at its edge.

**Hint 2.** The outside field is the gradient of a harmonic function. Place a second harmonic function at the mirror point $z=-d$, and build from it a field that cancels the surface forces.

**Hint 3.** Only the tangential displacement at $z=0$ is needed for the surface strain.

**Hint 4.** For the row of dots, add displacements before differentiating.

**Hint 5.** The layer is free to relax along $z$, so its stress $\sigma_{zz}$ is zero.

## Solution

### 1. Strength of the source

By translation symmetry a very long wire in a large body cannot stretch along $y$, so the total strain $\varepsilon_{yy}$ is zero. For a round wire of radius $a$,

$$u_r=\alpha r\quad(r<a),\qquad u_r=\frac{K}{r}\quad(r>a).$$

Stress comes from the elastic strain, which is the total strain minus $\varepsilon_0$ inside the wire. There the elastic strains are $\alpha-\varepsilon_0$ in the two transverse directions and $-\varepsilon_0$ along $y$, so

$$\sigma_{rr}^{\rm in}=\lambda(2\alpha-3\varepsilon_0)+2\mu(\alpha-\varepsilon_0).$$

Outside, $\varepsilon_{rr}=-K/r^2$ and $\varepsilon_{\theta\theta}=K/r^2$. Their sum is zero, and $\sigma_{rr}^{\rm out}=-2\mu K/r^2$.

Continuity of displacement gives $K=\alpha a^2$. Continuity of stress then gives

$$\alpha(2\lambda+4\mu)=\varepsilon_0(3\lambda+2\mu).$$

With $\lambda=2\mu\nu/(1-2\nu)$,

$$3\lambda+2\mu=\frac{2\mu(1+\nu)}{1-2\nu},\qquad 2\lambda+4\mu=\frac{4\mu(1-\nu)}{1-2\nu}.$$

Therefore, using $a^2=A/\pi$,

$$\alpha=\frac{(1+\nu)\varepsilon_0}{2(1-\nu)},\qquad K=\frac{(1+\nu)\varepsilon_0A}{2\pi(1-\nu)}.$$

The field outside is $\mathbf u=K\nabla\phi$ with $\phi=\ln r$. A section of another shape can be filled with small discs whose fields add, so a thin wire of any section acts as a line with this $K$.

### 2. The free surface

Let $\phi_1$ be $\phi$ centred on the wire, at $z=d$, and $\phi_2$ the same function centred at $z=-d$. Let $M$ reverse the $z$ component of a vector, and let $\kappa=3-4\nu$. Try

$$\frac{\mathbf u}{K}=\nabla\phi_1+\kappa M\nabla\phi_2+2z\,\partial_z\nabla\phi_2 .$$

**Equilibrium.** In terms of displacement, the balance of forces reads

$$(1-2\nu)\nabla^2\mathbf u+\nabla(\nabla\cdot\mathbf u)=0 .$$

The first term of the trial field has zero divergence and zero Laplacian away from the source. For the other two, $\nabla^2\phi_2=0$ gives

$$\nabla\cdot(M\nabla\phi_2)=\partial_x^2\phi_2+\partial_y^2\phi_2-\partial_z^2\phi_2=-2\partial_z^2\phi_2,$$
$$\nabla\cdot(2z\,\partial_z\nabla\phi_2)=2\partial_z^2\phi_2 .$$

The total divergence is $2(1-\kappa)\partial_z^2\phi_2=-4(1-2\nu)\partial_z^2\phi_2$. The Laplacian comes from the factor $z$ alone and equals $4\nabla\partial_z^2\phi_2$. The two terms of the balance equation cancel.

**Surface forces.** At $z=0$ the mirror relation gives

$$\partial_x\partial_z\phi_1=-\partial_x\partial_z\phi_2,\qquad \partial_z^2\phi_1=\partial_z^2\phi_2 .$$

The shear stress is proportional to $\partial_zu_x+\partial_xu_z$. The two derivatives are

$$\frac{\partial_zu_x}{K}=\partial_x\partial_z\phi_1+(\kappa+2)\partial_x\partial_z\phi_2,\qquad \frac{\partial_xu_z}{K}=\partial_x\partial_z\phi_1-\kappa\,\partial_x\partial_z\phi_2 .$$

Their sum is $2\partial_x\partial_z(\phi_1+\phi_2)=0$. The normal stress is proportional to $\nu\nabla\cdot\mathbf u+(1-2\nu)\partial_zu_z$. Here $\partial_zu_z/K=(1-\kappa+2)\partial_z^2\phi_2=4\nu\,\partial_z^2\phi_2$, so

$$-4\nu(1-2\nu)\partial_z^2\phi_2+4\nu(1-2\nu)\partial_z^2\phi_2=0 .$$

The surface is free of force. The mirror point lies outside the body, so no new source has been added, and the field decays far away. The difference between two such solutions would have no source and no surface force, hence no elastic energy. The solution is therefore unique up to a rigid motion.

The added field is smooth inside the wire and does not disturb the matching of step 1. A fully buried round wire thus acts as a line at its axis for any radius $a<d$.

### 3. The surface strain

At $z=0$ the tangential derivatives of $\phi_1$ and $\phi_2$ are equal, so

$$u_x=K(1+\kappa)\partial_x\phi=4(1-\nu)K\frac{x}{x^2+d^2}=\frac{2(1+\nu)\varepsilon_0A}{\pi}\,\frac{x}{x^2+d^2}.$$

The free surface has multiplied the displacement of the unbounded body by $4(1-\nu)$. Differentiation of the fraction gives $[(x^2+d^2)-2x^2]/(x^2+d^2)^2$, and hence

$$\boxed{\varepsilon_{xx}(x)=\frac{2(1+\nu)\varepsilon_0A}{\pi}\,\frac{d^2-x^2}{(x^2+d^2)^2}},\qquad \varepsilon_{yy}=0 .$$

Overhead,

$$\varepsilon_{xx}(0)=\frac{2(1+\nu)\varepsilon_0A}{\pi d^2}.$$

The overhead strain falls as the inverse square of depth, and the sign changes at $|x|=d$. The surface points move away from the line above the wire. Their displacement grows out to $|x|=d$, which stretches the surface; beyond that it shrinks, which compresses the surface.

To find the strongest compression, set $s=x^2/d^2$. The profile relative to its overhead value is $f=(1-s)/(1+s)^2$, and

$$\frac{df}{ds}=\frac{-(1+s)-2(1-s)}{(1+s)^3}=\frac{s-3}{(1+s)^3}.$$

The minimum is at $|x|=\sqrt3\,d$, where $f=-1/8$. The compressed regions are weak but wide. Since $u_x$ vanishes at both ends, the integral of $\varepsilon_{xx}$ over $x$ is zero. A uniform buried layer, which is a sum of equal wires at all $x$, therefore leaves the surface unstrained.

### 4. From the dot to the wire

For a sphere, $u_r=\alpha r$ inside and $K_{\rm d}/r^2$ outside. The radial stresses are $(3\lambda+2\mu)(\alpha-\varepsilon_0)$ and $-4\mu K_{\rm d}/r^3$. With $K_{\rm d}=\alpha a^3$, matching gives

$$\alpha=\varepsilon_0\frac{3\lambda+2\mu}{3\lambda+6\mu}=\frac{(1+\nu)\varepsilon_0}{3(1-\nu)},\qquad K_{\rm d}=\frac{(1+\nu)\varepsilon_0V}{4\pi(1-\nu)},$$

because $a^3=3V/4\pi$. Step 2 used only the harmonic property and the mirror relation, so it also holds for $\phi=-1/r$. With $\rho$ the lateral distance and $R^2=\rho^2+d^2$, the tangential displacement is

$$\mathbf u_\parallel=C\frac{\boldsymbol\rho}{R^3},\qquad C=\frac{(1+\nu)\varepsilon_0V}{\pi}.$$

Its divergence in the surface is

$$\varepsilon_{xx}+\varepsilon_{yy}=C\left(\frac{2}{R^3}-\frac{3\rho^2}{R^5}\right)=C\,\frac{2d^2-\rho^2}{R^5}.$$

This falls as $d^{-3}$ overhead and changes sign at $\rho=\sqrt2\,d$.

Now place dots along $y$ with volume $A\,dy$ each. The $y$ displacements cancel in pairs. For the $x$ displacement, set $y=\sqrt{x^2+d^2}\tan\theta$:

$$\int_{-\infty}^{\infty}\frac{dy}{(x^2+d^2+y^2)^{3/2}}=\frac{1}{x^2+d^2}\int_{-\pi/2}^{\pi/2}\cos\theta\,d\theta=\frac{2}{x^2+d^2}.$$

This reproduces $u_x$ of step 3. The integration removes one power of depth, because the length of row that matters grows in proportion to $d$. It also moves the sign change. At lateral distance $x$ from the row, a dot displaced by $y$ contributes an areal strain with the sign of $2d^2-x^2-y^2$. Distant dots contribute negatively, so the total reaches zero before $x=\sqrt2\,d$.

A wire of finite length $L$ joins the two limits. Above its midpoint,

$$\varepsilon_{xx}(0)=\frac{(1+\nu)\varepsilon_0A}{\pi}\,\frac{L}{d^2\sqrt{d^2+L^2/4}} .$$

For $L\gg d$ this is the wire result. For $L\ll d$ it becomes $(1+\nu)\varepsilon_0AL/(\pi d^3)$, the $xx$ strain of a dot with $V=AL$.

### 5. Numbers

The overhead strain is

$$\varepsilon_{xx}(0)=\frac{2(1.30)(0.07)(24)}{\pi(20)^2}=0.0035 .$$

At twice the depth it is 0.00087, a quarter as large. At the original depth it is 0.0017 at $x=10$ nm, zero at 20 nm and $-0.0004$ at 40 nm. A numerical sum over a row of dots also puts the sign change at 20.0 nm. A single dot of 288 nm³ at the same depth gives an areal strain of 0.0021 overhead and changes sign at 28.3 nm.

Let a thin coherent layer with misfit $\varepsilon_0$ grow overhead. Its elastic strains are $e_x=\varepsilon-\varepsilon_0$ and $e_y=-\varepsilon_0$, where $\varepsilon=\varepsilon_{xx}(0)$. With $\sigma_{zz}=0$ and Young modulus $E$, Hooke's law gives $\sigma_{xx}=E(e_x+\nu e_y)/(1-\nu^2)$ and likewise for $y$. The energy density is

$$w=\tfrac12(\sigma_{xx}e_x+\sigma_{yy}e_y)=\frac{E}{2(1-\nu^2)}\left(e_x^2+e_y^2+2\nu e_xe_y\right).$$

Subtracting its value at $\varepsilon=0$ leaves $\varepsilon^2-2(1+\nu)\varepsilon_0\varepsilon$ in the bracket, so

$$\Delta w=-\frac{E\varepsilon_0\varepsilon}{1-\nu}+\frac{E\varepsilon^2}{2(1-\nu^2)} .$$

For $E=530.5$ eV/nm³ (85 GPa), the terms are $-0.184$ and $+0.004$ eV/nm³, and $\Delta w=-0.181$ eV/nm³. With 0.05 nm³ per atom pair this is $-0.0090$ eV per pair. At 770 K, $kT=0.066$ eV, so about seven pairs must share the bias before it equals $kT$. The model favours growth overhead, but the effect on a single pair is small. The estimate gives the layer the stiffness of the surroundings; an InAs layer on GaAs is softer, which lowers the bias by about a third and raises the number of pairs to about eleven. This is an energy difference for a flat layer; it is not a nucleation barrier and does not describe surface diffusion.

## Variation 1: a flat wire

**Question.** The 24 nm² section is a strip of width $w=12$ nm and height 2 nm. How do the overhead strain and the sign change move?

**Solution.** Neglect the height and spread the source evenly over the width. With $U(X)=X/(X^2+d^2)$, the line profile $dU/dX$ is replaced by its average:

$$\frac{1}{w}\int_{x-w/2}^{x+w/2}\frac{dU}{dX}\,dX=\frac{U(x+w/2)-U(x-w/2)}{w}.$$

At $x=0$ this equals $1/(d^2+w^2/4)$ instead of $1/d^2$. The ratio is $400/436=0.917$; integration over the full rectangle gives 0.919.

The sign changes where the two values of $U$ agree. Since $U(X)=U(d^2/X)$, this requires $(x+w/2)(x-w/2)=d^2$, or

$$|x|=\sqrt{d^2+w^2/4}=20.9\ \text{nm},$$

in agreement with the full rectangle. The line result thus needs $w\ll 2d$. In the opposite limit, at fixed height, the overhead strain falls as $1/w$, consistent with the unstrained surface above a uniform layer.

## Variation 2: a cubic crystal

**Question.** Which parts of the result survive in an anisotropic crystal?

**Solution.** The strain is dimensionless and proportional to $A$, and $d$ is the only other length besides $x$. It must have the form $(A/d^2)F(x/d)$. The inverse-square law therefore survives for a thin wire in any uniform half-space, while the place of the sign change depends on $F$.

To find $F$, consider a unit line force along $x$ on the surface. For a wire along [010] or $[1\bar10]$ below a (001) surface, the motion stays in the $xz$ plane. Displacements $\mathbf v\,e^{ik(x+pz)}$ with $k>0$ are in equilibrium if

$$(c_{11}+c_{55}p^2)v_x+(c_{13}+c_{55})p\,v_z=0,$$
$$(c_{13}+c_{55})p\,v_x+(c_{55}+c_{33}p^2)v_z=0 .$$

The determinant vanishes for two values $p_m$ with positive imaginary part, which decay inward. Each derivative brings down a factor $ik$, so write the displacement for each $k$ as $\sum_m b_m\mathbf v\,e^{ik(x+p_mz)}/(ik)$. A unit line force has the same Fourier amplitude, 1, for every $k$, and it fixes the weights $b_m$ through

$$\sum_m b_mc_{55}(p_mv_x+v_z)=-1,\qquad \sum_m b_m(c_{13}v_x+c_{33}p_mv_z)=0 ,$$

with $\mathbf v$ taken for each $m$. By reciprocity, the surface displacement caused by the wire is $\varepsilon_0A$ times the sum of normal stresses that the force produces at the wire. In a cubic crystal that sum is $C_{11}+2C_{12}$ times the dilation. With the force at the surface point $x$, the wire lies at the horizontal position $-x$ relative to it, and the dilation there is

$$\frac1\pi\,{\rm Re}\sum_m b_m(v_x+p_mv_z)\int_0^\infty e^{ik(p_md-x)}dk=\frac1\pi\,{\rm Re}\sum_m\frac{i\,b_m(v_x+p_mv_z)}{p_md-x}.$$

Multiplying by $(C_{11}+2C_{12})\varepsilon_0A$ gives $u_x(x)$, and differentiating with respect to $x$ gives

$$\varepsilon_{xx}(x)=\frac{(C_{11}+2C_{12})\varepsilon_0A}{\pi}\,{\rm Re}\sum_m\frac{i\,b_m(v_x+p_mv_z)}{(p_md-x)^2}.$$

For [010], $c_{11}=c_{33}=C_{11}$, $c_{13}=C_{12}$ and $c_{55}=C_{44}$. For $[1\bar10]$, only $c_{11}$ differs: it is $(C_{11}+C_{12})/2+C_{44}$. With $C_{11},C_{12},C_{44}=120,55,60$ GPa:

- **[010]:** the overhead strain is 0.82 of the isotropic value for $\nu=0.30$. The sign still changes at $1.000\,d$, but the maximum lies off centre, near $|x|=0.30\,d$, and is 4 % above the overhead value.
- **$[1\bar10]$:** the overhead factor is 0.83, the maximum is overhead, and the sign changes at $0.978\,d$.

The sign change at a distance equal to depth is thus a result for a thin wire in an isotropic body with the same elastic constants. It need not hold in a crystal.

**The real case.** The parameters are round values in the rough regime of InAs wires in GaAs. Real wires break several assumptions. Taken alone, the flat section lowers the overhead strain by 8 %. The cubic crystal gives about 17 % less than the isotropic result for $\nu=0.30$; part of this reflects the choice of $\nu$, and against the isotropic average of the same constants, $\nu\approx0.25$, the reduction is about 14 %. A length of 300 nm lowers $\varepsilon_{xx}$ by 1 % but adds a positive $\varepsilon_{yy}$ of 1.7 % of the overhead value, so the areal strain, which sets the energy bias, rises by about 1 %. A round wire with all elastic constants at 0.6 of the surrounding values has a source weaker by 16 %. InAs in GaAs is softer by about 0.63 in shear but only 0.76 in bulk modulus, which weakens the source by about 8 %. Neither figure carries over to a flat strip. There, softness mainly weakens the sideways push, which acts against the stretching overhead, so the overhead strain can even rise slightly. The separate factors therefore should not be multiplied. For this strip, flatness, anisotropy and softness together leave an overhead strain of 0.28–0.30 % if all constants are scaled by 0.6, and 0.32–0.34 % with InAs constants ($C_{11},C_{12},C_{44}=83,45,40$ GPa). In each range the higher value belongs to [010]; the simple line gives 0.35 %. In all these cases the sign change moves inward to about $0.9\,d$. At a fixed cross-section, alloying with the surrounding material lowers $\varepsilon_0$ and reduces the strain roughly in proportion; the change in the wire's stiffness adds a smaller correction. Nonlinear elasticity at 7 % misfit and surface steps are left out and have not been sized.

## Calculated quantities

```
misfit e0 = 0.07, Poisson ratio = 0.30
wire width = 12 nm, height = 2 nm
cross-section area = 24 nm^2, depth = 20 nm
source strength K of wire = 0.4966 nm^2
largest field residual (unit K) = 4.3e-30
overhead wire strain = 0.003476 = 0.3476 %
overhead strain at double depth = 0.000869
strain at x = 10 nm: 0.001668
strain at x = 20 nm: 0.000000
strain at x = 30 nm: -0.000411
strain at x = 40 nm: -0.000417
strain at x = 60 nm: -0.000278
wire sign change from row of dots = 20.0000 nm
lowest strain at x/d = 1.7321, ratio to overhead = -0.1250
wire: strain(d)/strain(2d) = 4.0000
dot: strain(d)/strain(2d) = 8.0000
dot volume = 288 nm^3
dot overhead strain_xx+strain_yy = 0.002086
dot sign change = 28.2843 nm
near-isotropic Fourier check, error/overhead = 4.1e-05
Young modulus = 85 GPa, used as 530.5 eV/nm^3
energy density bias overhead = -0.1809 eV/nm^3
volume per atom pair = 0.05 nm^3
energy bias per atom pair = -0.00904 eV
kT at 770 K = 0.06635 eV
pairs needed for a bias of kT = 7.3
flat section: overhead ratio to line = 0.9193
flat section: sign change = 20.857 nm
wire length 300 nm: strain_xx ratio = 0.9912
wire length 300 nm: strain_yy/overhead = 0.0173
wire stiffness ratio 0.6: source factor = 0.8400
cubic constants C11, C12, C44 = 120, 55, 60 GPa
anisotropy ratio 2C44/(C11-C12) = 1.846
wire [010]: overhead ratio to isotropic = 0.8249
wire [010]: sign change at x/d = 1.0000
wire [010]: maximum at x/d = 0.302, max/overhead = 1.0443
wire [1-10]: overhead ratio to isotropic = 0.8289
wire [1-10]: sign change at x/d = 0.9776
wire [1-10]: maximum at x/d = 0.000, max/overhead = 1.0000
```
